# Thermal smearing of two-dimensional static polarisability at q = 0 and 2kF: a program that tests the result

```python
"""Static polarisability Pi(q,T) of an ideal two-dimensional electron gas.

Result under test, at fixed density, with t = T/TF and N0 the density of states:
    Pi(q->0)/N0  = 1 - exp(-1/t)
    Pi(2kF)/N0   = 1 - C sqrt(t) + R,  C = (sqrt(pi)/2)(1-sqrt 2) zeta(1/2),
    -(3/4) sqrt(t) d <= R <= t d/2,    d = -ln(1 - exp(-1/t)).
Reduced units: momenta in kF, energies in EF, Pi in N0, so E = k^2.
mu is the chemical potential; kernel is minus the energy derivative of the
Fermi function, the weight in Maldague's thermal convolution.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

mp.mp.dps = 35


def chemical_potential(t):
    return 1 + t * np.log1p(-np.exp(-1 / t))


def kernel(x, mu, t):
    return 0.25 / (t * np.cosh((x - mu) / (2 * t)) ** 2)


def pi_zero(q, level):
    """Zero-temperature polarisability for Fermi energy 'level'."""
    return 1 - np.sqrt(max(0.0, 1 - 4 * level / q**2))


def pi_convolved(q, t):
    """Thermal convolution of the zero-temperature result."""
    mu = chemical_potential(t)
    top = mu + 40 * t
    marks = [0, q * q / 4, mu - 10 * t, mu - 3 * t, mu,
             mu + 3 * t, mu + 10 * t, top]
    marks = sorted({min(max(float(x), 0.0), top) for x in marks})
    return sum(quad(lambda x: pi_zero(q, x) * kernel(x, mu, t), a, b,
                    epsabs=1e-12, epsrel=1e-11)[0]
               for a, b in zip(marks[:-1], marks[1:]))


def momentum_grid(q, t):
    step = min(0.02, 0.4 * t)
    reach = np.sqrt(1 + 40 * t) + q / 2
    k = (np.arange(int(reach / step) + 1) + 0.5) * step
    return k[:, None], k[None, :], step


def pi_direct(q, t):
    """Lindhard integral with thermal Fermi functions, summed over the plane."""
    kx, ky, step = momentum_grid(q, t)
    mu = chemical_potential(t)
    low = expit((mu - (kx - q / 2) ** 2 - ky**2) / t)
    high = expit((mu - (kx + q / 2) ** 2 - ky**2) / t)
    return 4 * step**2 / np.pi * np.sum((low - high) / (2 * q * kx))


# Zero-temperature formula against Cartesian integration over the Fermi disc
def pi_disc(q):
    def strip(ky):
        a = np.sqrt(1 - ky * ky)
        return np.log(abs((q + 2 * a) / (q - 2 * a)))
    marks = [0.0, 1.0]
    if q < 2:
        marks.insert(1, np.sqrt(1 - q * q / 4))
    total = sum(quad(strip, a, b, limit=200)[0]
                for a, b in zip(marks[:-1], marks[1:]))
    return 2 * total / (np.pi * q)


disc_error = max(abs(pi_disc(q) - pi_zero(q, 1.0)) for q in (1.0, 1.5, 2.0, 3.0))
assert disc_error < 1e-6

# Chemical potential must keep the density fixed
for t in (0.05, 0.2, 0.5):
    kx, ky, step = momentum_grid(0, t)
    density = 4 * step**2 / np.pi * np.sum(
        expit((chemical_potential(t) - kx**2 - ky**2) / t))
    assert abs(density - 1) < 1e-8

# Thermal convolution against the direct momentum sum
conv_error = max(abs(pi_convolved(q, t) - pi_direct(q, t))
                 for q in (1.0, 2.0, 3.0) for t in (0.02, 0.1, 0.5))
assert conv_error < 1e-7

# Long-wavelength limit; q = 0.001 leaves an error of order q^2
zero_q_error = max(abs(pi_direct(1e-3, t) - (1 - np.exp(-1 / t)))
                   for t in (0.1, 0.2, 0.5))
assert zero_q_error < 1e-6

# Coefficient of the square root
C_mp = mp.sqrt(mp.pi) / 2 * (1 - mp.sqrt(2)) * mp.zeta(mp.mpf(1) / 2)
C = float(C_mp)
C_direct = (1 - pi_direct(2.0, 0.02)) / np.sqrt(0.02)
assert abs(C_direct - C) < 1e-7


# Remainder of the square-root law, by high-precision quadrature
def remainder(t):
    t = mp.mpf(t)
    d = -mp.log(1 - mp.exp(-1 / t))
    v_end = 1 / mp.sqrt(t)
    loss = mp.quad(lambda v: v * v / (2 * mp.cosh((v * v - d) / 2) ** 2),
                   mp.linspace(0, v_end, 9))
    value = 1 - mp.exp(-1 / t) - mp.sqrt(t) * loss
    return value - 1 + C_mp * mp.sqrt(t), d


remainders = {}
for label in ("0.05", "0.1", "0.2", "0.5", "1"):
    R, d = remainder(label)
    t = mp.mpf(label)
    assert -0.75 * mp.sqrt(t) * d <= R <= t * d / 2
    remainders[label] = float(R)

# Away from 2kF: exponential drop below, quadratic rise above
t_side = 0.05
kappa = 0.75
drop_below = 1 - pi_direct(2 * kappa, t_side)
law_below = (np.sqrt(np.pi * t_side) / (2 * kappa)
             * np.exp(-(1 - kappa**2) / t_side))
assert abs(drop_below / law_below - 1) < 0.01
rise_above = pi_direct(3.0, t_side) - pi_zero(3.0, 1.0)
k2 = 2.25
law_above = np.pi**2 / 6 * t_side**2 / (4 * k2**2) * (1 - 1 / k2) ** -1.5
assert abs(rise_above / law_above - 1) < 0.02  # next term is of order t^2


# Non-parabolic band, density of states N0(1 + 2 a E): power law at q = 0
def nonparabolic_change(a, t):
    return -2 * (np.pi * a * t) ** 2 / (3 * (1 + 2 * a) ** 2)


a_test, t_test = 0.3, 0.05
x, w = np.polynomial.legendre.leggauss(400)
energy, weight = 1.5 * (x + 1), 1.5 * w
dos = 1 + 2 * a_test * energy
mu_np = brentq(lambda m: np.sum(weight * dos * expit((m - energy) / t_test))
               - 1 - a_test, 0.5, 1.5, xtol=1e-14)
change_np = (np.sum(weight * dos * kernel(energy, mu_np, t_test))
             / (1 + 2 * a_test) - 1)
assert abs(change_np / nonparabolic_change(a_test, t_test) - 1) < 0.01

# Worked example: GaAs quantum well, rough typical parameters;
# the thermal drops below are those of the clean, non-interacting gas
n = 1e15                 # m^-2
mass_ratio = 0.067
eps_r = 12.9
width = 20e-9            # m
mobility = 100.0         # m^2/Vs
lifetime_ratio = 10.0    # transport lifetime / quantum lifetime
gap_eV = 1.5
mass = mass_ratio * sc.m_e
EF = np.pi * sc.hbar**2 * n / mass
TF = EF / sc.k
kF = np.sqrt(2 * np.pi * n)
N0 = mass / (np.pi * sc.hbar**2)
bohr = 4 * np.pi * sc.epsilon_0 * eps_r * sc.hbar**2 / (mass * sc.e**2)
r_s = 1 / (bohr * np.sqrt(np.pi * n))

# Form factor of the lowest infinite-well state, from its definition
g, gw = np.polynomial.legendre.leggauss(60)
s, sw = (g + 1) / 2, gw / 2
z, zp = s[:, None], s[:, None] * s[None, :]
qL = 2 * kF * width
form = 2 * np.sum(sw[:, None] * sw[None, :] * z * 4
                  * np.sin(np.pi * z) ** 2 * np.sin(np.pi * zp) ** 2
                  * np.exp(-qL * (z - zp)))
P = 4 * np.pi**2
form_closed = (3 * qL + 2 * P / qL
               - 2 * P**2 * (1 - np.exp(-qL)) / (qL**2 * (qL**2 + P))) / (qL**2 + P)
assert abs(form - form_closed) < 1e-10

coupling = sc.e**2 * N0 * form / (2 * sc.epsilon_0 * eps_r * 2 * kF)
hubbard_G = 1 / np.sqrt(5)   # q / (2 sqrt(q^2 + kF^2)) at q = 2kF, without the well form factor
eps_hubbard = 1 + coupling / (1 - hubbard_G * coupling)

tau_q = mobility * mass / sc.e / lifetime_ratio
Gamma = sc.hbar / (2 * tau_q)
gam = Gamma / EF
drop_disorder = quad(lambda v: 2 * v * v * gam / np.pi / (v**4 + gam**2),
                     0, 1, points=[np.sqrt(gam)], limit=200)[0]
subband_gap = 3 * (np.pi * sc.hbar / width) ** 2 / (2 * mass)
alpha = (1 - mass_ratio) ** 2 / (gap_eV * sc.e)
a_real = alpha * EF

print(f"T=0 formula, largest error: {disc_error:.1e}")
print(f"convolution vs direct sum, largest difference: {conv_error:.1e}")
print(f"q->0 law vs direct sum, largest difference: {zero_q_error:.1e}")
print(f"coefficient C, closed form: {C:.6f}")
print(f"coefficient from direct sum at t=0.02: {C_direct:.6f}")
for label, R in remainders.items():
    print(f"remainder R at t={label}: {R:.3e}")
print(f"q=1.5 kF, t=0.05: drop {drop_below:.3e}, law {law_below:.3e}")
print(f"q=3 kF, t=0.05: rise {rise_above:.3e}, law {law_above:.3e}")
print(f"density: {n * 1e-4:.1e} cm^-2; mass: {mass_ratio} m_e")
print(f"relative permittivity: {eps_r}; well width: {width * 1e9:.0f} nm")
print(f"mobility: {mobility * 1e4:.1e} cm2/Vs; lifetime ratio: {lifetime_ratio:.0f}")
print(f"Fermi energy: {EF / sc.e * 1e3:.3f} meV")
print(f"Fermi temperature: {TF:.2f} K")
print(f"2kF: {2 * kF * 1e-9:.4f} nm^-1")
print(f"N0: {N0 * sc.e * 1e-7:.3e} cm^-2 meV^-1")
print(f"well form factor at 2kF: {form:.4f}")
print(f"dielectric function at 2kF, T=0: {1 + coupling:.4f}")
for T in (1.0, 4.2, 10.0):
    t = T / TF
    value = pi_convolved(2.0, t)
    assert abs(value - pi_direct(2.0, t)) < 1e-7
    print(f"T={T} K: T/TF = {t:.4f}")
    print(f"  drop at 2kF: {100 * (1 - value):.3f} %, "
          f"square-root law: {100 * C * np.sqrt(t):.3f} %")
    print(f"  drop at q=0: {100 * np.exp(-1 / t):.3e} %")
    print(f"  dielectric function at 2kF: {1 + coupling * value:.4f}")
    print(f"  quadratic-in-T non-parabolic term at q=0: "
          f"{100 * nonparabolic_change(a_real, t):.2e} %")
print(f"disorder width / k_B: {Gamma / sc.k:.3f} K")
print(f"disorder-only drop at 2kF, T=0, without band-bottom tail: {100 * drop_disorder:.2f} %")
print(f"r_s: {r_s:.3f}")
print(f"Hubbard test-charge dielectric function at 2kF, T=0, G without form factor: {eps_hubbard:.4f}")
print(f"subband spacing, infinite barriers: {subband_gap / sc.e * 1e3:.1f} meV")
print(f"second-subband Boltzmann factor at 10 K, measured from the Fermi level: "
      f"{np.exp(-(subband_gap - EF) / (sc.k * 10)):.1e}")
print(f"gap used: {gap_eV} eV; non-parabolicity: {alpha * sc.e:.3f} eV^-1")
print("every check passed")
```

It prints:

```
T=0 formula, largest error: 1.7e-11
convolution vs direct sum, largest difference: 9.7e-13
q->0 law vs direct sum, largest difference: 3.9e-08
coefficient C, closed form: 0.536077
coefficient from direct sum at t=0.02: 0.536077
remainder R at t=0.05: -1.049e-10
remainder R at t=0.1: -2.666e-06
remainder R at t=0.2: -3.971e-04
remainder R at t=0.5: -4.924e-03
remainder R at t=1: 5.121e-03
q=1.5 kF, t=0.05: drop 4.186e-05, law 4.187e-05
q=3 kF, t=0.05: rise 4.939e-04, law 4.904e-04
density: 1.0e+11 cm^-2; mass: 0.067 m_e
relative permittivity: 12.9; well width: 20 nm
mobility: 1.0e+06 cm2/Vs; lifetime ratio: 10
Fermi energy: 3.573 meV
Fermi temperature: 41.46 K
2kF: 0.1585 nm^-1
N0: 2.799e+10 cm^-2 meV^-1
well form factor at 2kF: 0.5737
dielectric function at 2kF, T=0: 1.7104
T=1.0 K: T/TF = 0.0241
  drop at 2kF: 8.325 %, square-root law: 8.325 %
  drop at q=0: 9.842e-17 %
  dielectric function at 2kF: 1.6512
  quadratic-in-T non-parabolic term at q=0: -1.63e-06 %
T=4.2 K: T/TF = 0.1013
  drop at 2kF: 17.062 %, square-root law: 17.062 %
  drop at q=0: 5.160e-03 %
  dielectric function at 2kF: 1.5892
  quadratic-in-T non-parabolic term at q=0: -2.88e-05 %
T=10.0 K: T/TF = 0.2412
  drop at 2kF: 26.417 %, square-root law: 26.327 %
  drop at q=0: 1.582e+00 %
  dielectric function at 2kF: 1.5227
  quadratic-in-T non-parabolic term at q=0: -1.63e-04 %
disorder width / k_B: 1.003 K
disorder-only drop at 2kF, T=0, without band-bottom tail: 9.46 %
r_s: 1.751
Hubbard test-charge dielectric function at 2kF, T=0, G without form factor: 2.0412
subband spacing, infinite barriers: 42.1 meV
second-subband Boltzmann factor at 10 K, measured from the Fermi level: 3.9e-20
gap used: 1.5 eV; non-parabolicity: 0.580 eV^-1
every check passed
```
